\section*{The Transverse Seebeck Coefficient of a Tilted CrSi2 Crystal}

\section{Problem}

CrSi$_2$ is a hexagonal crystal of point group 622. Its Seebeck coefficient is $S_c$ along the $c$ axis and $S_a$ in every direction perpendicular to it. A plate is cut with its normal along $z$ and its length along $x$. The $c$ axis lies in the $x$--$z$ plane, tilted from $z$ towards $+x$ by an angle $\theta$. Take $S_a=80$ and $S_c=140\ \mu\mathrm{V/K}$ as model values.

\begin{enumerate}
\item Why do two numbers suffice to describe the Seebeck tensor in crystal axes?
\item Find the tensor in plate axes. Show that at $\theta=45^\circ$ the principal-value difference of $60\ \mu\mathrm{V/K}$ gives a transverse coefficient $S_{xz}=30\ \mu\mathrm{V/K}$.
\item Which tilt gives the largest transverse coefficient, and how much does a cutting error of $2^\circ$ cost?
\item The plate is $0.50$ mm thick and $10$ mm long, near 300 K, and its upper face is $5.0$ K hotter than its lower face. What voltage appears between its ends?
\end{enumerate}

The electric field $\mathbf E=-\nabla\phi$ means minus the gradient of the electrochemical potential per unit charge, which is what a voltmeter compares. With conductivity tensor $\sigma$, the current density is
\begin{equation}
\mathbf J=\sigma(\mathbf E-S\nabla T),
\qquad\text{so}\qquad
\mathbf E=S\nabla T\quad\text{at}\quad\mathbf J=0 .
\label{eq:def}
\end{equation}
For positive $S$ the field points from cold to hot, and the cold end is at the higher potential. This fits hole conduction: holes diffuse towards the cold end until the field holds them back.

\section{Hints}

\begin{enumerate}
\item A rotation that maps the crystal onto itself, alone or combined with a shift, must leave $S$ unchanged. Use a half turn about $c$, then a turn by $60^\circ$ about $c$, then a half turn about an axis perpendicular to $c$.
\item Split the temperature gradient into a part along $c$ and a part perpendicular to $c$. Each part produces a field parallel to itself.
\item Write the product of sine and cosine as a function of $2\theta$.
\item If both faces are isothermal, the gradient in the middle of the plate has no component along $x$. Ask whether the resulting field can exist without a current.
\end{enumerate}

\section{Full solution}

\subsection{The tensor in crystal axes}

Let axis 3 be the $c$ axis. A half turn about it reverses components 1 and 2 of every vector and keeps component 3. It therefore changes the sign of $S_{13},S_{23},S_{31}$ and $S_{32}$. Since the tensor must stay the same, these four entries vanish.

The remaining in-plane block $M$ must commute with a turn by $60^\circ$. That turn is the matrix $\cos60^\circ\,I+\sin60^\circ\,\epsilon$, where
\begin{equation}
\epsilon=\begin{pmatrix}0&-1\\1&0\end{pmatrix}.
\end{equation}
The identity commutes with everything, so the condition is $M\epsilon=\epsilon M$:
\begin{equation}
\begin{pmatrix}M_{12}&-M_{11}\\M_{22}&-M_{21}\end{pmatrix}
=
\begin{pmatrix}-M_{21}&-M_{22}\\M_{11}&M_{12}\end{pmatrix}.
\end{equation}
Comparing entries gives $M_{11}=M_{22}$ and $M_{12}=-M_{21}$. An antisymmetric part is still allowed. A half turn about axis 1 keeps component 1 and reverses component 2, so it changes the sign of $M_{12}$ and forces it to vanish. What is left is
\begin{equation}
S^{\rm crystal}=\begin{pmatrix}S_a&0&0\\0&S_a&0\\0&0&S_c\end{pmatrix}.
\end{equation}
The last half turn is needed. Onsager's relation connects the Seebeck tensor to the Peltier tensor and does not by itself make $S$ symmetric.

\subsection{The tensor in plate axes}

The unit vector along the $c$ axis is
\begin{equation}
\mathbf c=(\sin\theta,\,0,\,\cos\theta).
\end{equation}
Write $\mathbf g=\nabla T$. Its part along $c$ is $(\mathbf c\cdot\mathbf g)\mathbf c$, and the rest is perpendicular to $c$. Multiplying each part by its own principal coefficient gives
\begin{align}
\mathbf E&=S_c(\mathbf c\cdot\mathbf g)\mathbf c
+S_a\bigl[\mathbf g-(\mathbf c\cdot\mathbf g)\mathbf c\bigr]\notag\\
&=S_a\mathbf g+(S_c-S_a)(\mathbf c\cdot\mathbf g)\mathbf c .
\end{align}
In components, with $\Delta S=S_c-S_a$,
\begin{equation}
S_{ij}=S_a\delta_{ij}+\Delta S\,c_ic_j .
\label{eq:tensor}
\end{equation}
The entries in the $x$--$z$ plane follow by inserting $\mathbf c$ and using $\sin^2\theta+\cos^2\theta=1$:
\begin{align}
S_{xx}&=S_a+\Delta S\sin^2\theta=S_a\cos^2\theta+S_c\sin^2\theta,\\
S_{zz}&=S_a+\Delta S\cos^2\theta=S_a\sin^2\theta+S_c\cos^2\theta,\\
S_{xz}&=S_{zx}=\Delta S\sin\theta\cos\theta=\frac{\Delta S}{2}\sin2\theta .
\label{eq:sxz}
\end{align}
Because $c_y=0$, the entries $S_{xy}$ and $S_{yz}$ vanish.

At $45^\circ$, $\sin2\theta=1$. The numbers are
\begin{align}
S_{xz}&=\tfrac12(140-80)\ \mu\mathrm{V/K}=30\ \mu\mathrm{V/K},\\
S_{xx}=S_{zz}&=\tfrac12(140+80)\ \mu\mathrm{V/K}=110\ \mu\mathrm{V/K}.
\end{align}
The transverse coefficient depends on the difference of the principal values, and the diagonal entries at this tilt equal their mean.

The physical origin is visible in the split of the gradient. At $45^\circ$ a gradient along $z$ has equal components along $c$ and along the perpendicular direction in the $x$--$z$ plane. The field component along $c$ is larger, because $S_c>S_a$. The total field therefore leans away from $z$ towards $c$, which means towards $+x$.

Three conditions belong to the result. First, the crystal must be turned so that the $c$ axis itself changes direction; a turn about $c$ leaves $\mathbf c$, and hence equation~\eqref{eq:tensor}, unchanged. Second, the sign is tied to the geometry: replacing $\theta$ by $-\theta$, or exchanging $S_a$ and $S_c$, gives $-30\ \mu\mathrm{V/K}$. Third, $S_{xz}$ is the field along $x$ per unit gradient along $z$ when there is no current and no gradient along $x$.

\subsection{The best tilt}

The derivative of equation~\eqref{eq:sxz} is
\begin{equation}
\frac{dS_{xz}}{d\theta}=\Delta S\cos2\theta .
\end{equation}
Between $0$ and $90^\circ$ it vanishes at $45^\circ$. There $|\sin2\theta|$ reaches 1, so no tilt can give more than $|\Delta S|/2$. At $0$ and $90^\circ$ the gradient lies along a principal axis and the transverse field vanishes.

For a cutting error $\delta$, $\sin(90^\circ+2\delta)=\cos2\delta$. With $\delta=2^\circ$,
\begin{equation}
S_{xz}=30\cos4^\circ\ \mu\mathrm{V/K}=29.93\ \mu\mathrm{V/K}.
\end{equation}
The loss is about $0.2\,\%$ of the ideal value. It is small because the error enters at second order around a maximum.

\subsection{The voltage along the plate}

Let the faces be isothermal and electrically insulated from their surroundings. Far from the ends the temperature does not depend on $x$, so its gradient is
\begin{equation}
\mathbf g=(0,0,g),\qquad
g=\frac{\Delta T}{d}=\frac{5.0\ \mathrm K}{0.50\ \mathrm{mm}}=10\ \mathrm{K/mm}.
\end{equation}
The field needed for zero current is $\mathbf E=(S_{xz}g,0,S_{zz}g)$. It is uniform, hence curl-free, and so it is the gradient of a potential. Zero current is therefore consistent in this region. Along the plate,
\begin{equation}
E_x=(30\times10^{-6}\ \mathrm{V/K})(10^4\ \mathrm{K/m})=0.30\ \mathrm{V/m}.
\end{equation}
If this field extends over the whole length $l$, two points at the same height on the two ends differ by
\begin{equation}
\phi(0)-\phi(l)=\int_0^lE_x\,dx=S_{xz}\Delta T\frac ld
=0.30\ \mathrm{V/m}\times0.010\ \mathrm m=3.0\ \mathrm{mV}.
\end{equation}
The end at $x=0$ is positive. The equal height matters: across the thickness the potential changes by $S_{zz}\Delta T=110\ \mu\mathrm{V/K}\times5.0\ \mathrm K=0.55$ mV, so contacts on opposite faces, with leads of zero Seebeck coefficient, would read about $18\,\%$ more or less. At fixed $\Delta T$ the voltage grows with $l/d$, here 20, because a thinner plate has a steeper gradient and a longer one adds up the field over a greater distance.

\subsection{Heat flow and the ends of the plate}

The thermal conductivity has the same uniaxial form,
\begin{equation}
\kappa_{ij}=\kappa_a\delta_{ij}+(\kappa_c-\kappa_a)c_ic_j .
\end{equation}
For model values $\kappa_a=10$ and $\kappa_c=8\ \mathrm{W/(m\,K)}$, a tilt of $45^\circ$ gives $\kappa_{xx}=\kappa_{zz}=9$ and $\kappa_{xz}=-1\ \mathrm{W/(m\,K)}$. From $\mathbf q=-\kappa\mathbf g$, the heat flux through the plate has size
\begin{equation}
|q_z|=\kappa_{zz}g=9\times10^4\ \mathrm{W/m^2}=9\ \mathrm{W/cm^2},
\end{equation}
and it runs downwards. There is also a lateral flux $q_x=-\kappa_{xz}g$, one ninth as large.

At thermally insulated ends this lateral flux must stop. The condition $q_x=0$ reads $\kappa_{xx}\partial_xT+\kappa_{xz}\partial_zT=0$, or
\begin{equation}
\partial_xT=-\frac{\kappa_{xz}}{\kappa_{xx}}\partial_zT=\frac19\,\partial_zT .
\end{equation}
A positive gradient along $x$ thus appears near both ends, and through $S_{xx}$ it contributes a positive field. The field there is no longer uniform, and local currents can circulate.

A numerical solution of heat and charge conservation for the whole plate includes both effects. It uses resistivities of $1.0$ and $2.0\ \mathrm{m\Omega\,cm}$ across and along $c$, and leads with zero Seebeck coefficient attached at mid-height. The voltage is $3.05$ mV, which is $1.5\,\%$ above the ideal value. For a plate of half the length, the added voltage is the same to within $0.3\ \mu\mathrm V$. For these plates it is therefore an end contribution, whose relative weight falls as $d/l$. Its size belongs to point contacts at mid-height, which the lateral gradient leaves at different temperatures. Two contacts on the same isothermal face see much less of it, and metallised end faces give another value. Its sign follows that of $-\kappa_{xz}$, so it turns negative if $\kappa_c>\kappa_a$.

The numerical solution neglects Peltier heat carried by the circulating currents. The strength of this coupling can be seen in one dimension. With $q=STJ-\kappa g$ and $E=0$, the current is $J=-\sigma Sg$ and
\begin{equation}
q=-(\kappa+\sigma S^2T)g=-\kappa(1+zT)g,\qquad
zT=\frac{\sigma S^2T}{\kappa}.
\end{equation}
Along the plate normal, with no lateral current, $\sigma$ stands for $1/\rho_{zz}$, where $\rho_{zz}=1.5\ \mathrm{m\Omega\,cm}$ is the mean of the principal resistivities at $45^\circ$. With $S=S_{zz}$, $\kappa=\kappa_{zz}$ and $T=300$ K this gives $zT=0.027$. Even a complete short circuit would change the heat flow by about $3\,\%$ in this estimate. In the middle of the open plate $\mathbf J=0$, and the correction is absent.

\subsection{Comparison with a real plate}

CrSi$_2$ is usually a heavily doped $p$-type semiconductor. Roughly, its Seebeck coefficient near room temperature is of order $100\ \mu\mathrm{V/K}$, its thermal conductivity of order $10\ \mathrm{W/(m\,K)}$ and its resistivity of order $1\ \mathrm{m\Omega\,cm}$. The model lies in this regime. The difference of $60\ \mu\mathrm{V/K}$ and the directions of all three anisotropies are assumptions, and a given crystal must be measured along both axes. One idealisation is that the 5 K lies between the crystal faces. If it is instead set between two metal blocks, electrically insulated from the plate, with a thermal contact resistance $R=1.0\times10^{-5}\ \mathrm{m^2K/W}$ at each face, the same heat flux crosses three resistances in series. The plate contributes $d/\kappa_{zz}=5.56\times10^{-5}\ \mathrm{m^2K/W}$ and receives the share
\begin{equation}
\frac{d/\kappa_{zz}}{d/\kappa_{zz}+2R}
=\frac{5.56}{5.56+2.0}=73.5\,\% .
\end{equation}
The ideal voltage then falls from $3.0$ to $2.2$ mV, although $S_{xz}$ is unchanged.

A second idealisation is a constant $S$. If $S_{xz}$ varies with temperature, zero current at every height would require a different $E_x$ at every height. Far from the ends, however, $\partial_zE_x=\partial_xE_z=0$, so $E_x$ is the same at all heights. A lateral current density $J_x(z)$ makes up the difference. With $\rho=\sigma^{-1}$ and $J_z=0$,
\begin{equation}
E_x=S_{xz}(T)\,\frac{dT}{dz}+\rho_{xx}J_x(z).
\end{equation}
The open ends require $\int_0^dJ_x\,dz=0$. Averaging over the thickness, with $\rho_{xx}$ taken as constant, removes the current:
\begin{equation}
E_x=\frac1d\int_{T_{\rm cold}}^{T_{\rm hot}}S_{xz}(T)\,dT .
\end{equation}
For an assumed slope of $0.10\ \mu\mathrm{V/K^2}$ in $\Delta S$, $S_{xz}$ changes by $\frac12\times0.10\times5.0=0.25\ \mu\mathrm{V/K}$ across the plate. If the variation is linear and $S_{xz}=30\ \mu\mathrm{V/K}$ at the mean temperature, the field far from the ends, and with it the ideal voltage, does not shift.

\section{Variation 1: a bar with insulated sides}

\emph{The same crystal is cut as a long bar and heated along $x$. Its side faces are thermally insulated. What transverse field along $z$ is measured per unit gradient along $x$?}

Far from the heated ends no heat can flow along $z$:
\begin{equation}
0=q_z=-(\kappa_{zx}g_x+\kappa_{zz}g_z)
\quad\Rightarrow\quad
\frac{g_z}{g_x}=-\frac{\kappa_{zx}}{\kappa_{zz}}=\frac19 .
\end{equation}
The bar develops a transverse temperature gradient, which produces its own Seebeck field. At zero current,
\begin{equation}
\frac{E_z}{g_x}=S_{zx}+S_{zz}\frac{g_z}{g_x}
=S_{zx}-S_{zz}\frac{\kappa_{zx}}{\kappa_{zz}} .
\label{eq:bar}
\end{equation}
With the model values this is
\begin{equation}
30+\frac{110}{9}=42.2\ \mu\mathrm{V/K}.
\end{equation}
If the two thermal conductivities are exchanged, $\kappa_{zx}$ changes sign and the result is $30-110/9=17.8\ \mu\mathrm{V/K}$. A moderate thermal anisotropy thus moves the reading by about $40\,\%$ of $S_{zx}$, because it brings in the large diagonal coefficient.

The tensor element is still $30\ \mu\mathrm{V/K}$; the insulated bar measures a different combination. The two agree if $\kappa_{zx}=0$ or if opposite points of the two side faces are held at equal temperature. Equation~\eqref{eq:bar} assumes leads with zero Seebeck coefficient. For leads with coefficient $S_w$, the contacts differ in temperature and $S_{zz}$ must be replaced by $S_{zz}-S_w$.

\section{Variation 2: a metal film on one face}

\emph{The plate of the main problem carries a metal film of sheet conductance $G_m=1.0$ S on one isothermal face, in good electrical contact. How much of the lateral field survives?}

The film has no temperature gradient along $x$, so it generates no Seebeck field of its own in that direction. It shares $E_x$ with the crystal and carries a current $G_mE_x$ per unit width. Far from the ends $J_z=0$, and with constant coefficients $J_x$ is uniform. Since the ends are open, the total lateral current vanishes:
\begin{equation}
J_xd+G_mE_x=0\quad\Rightarrow\quad J_x=-\frac{G_mE_x}{d}.
\end{equation}
Inserting this in $E_x=S_{xz}g+\rho_{xx}J_x$ and collecting $E_x$ gives
\begin{equation}
E_x=\frac{S_{xz}g}{1+G_m\rho_{xx}/d}.
\end{equation}
At $45^\circ$, $\rho_{xx}$ is the mean of the principal resistivities, $1.5\ \mathrm{m\Omega\,cm}=1.5\times10^{-5}\ \Omega\,\mathrm m$. Therefore
\begin{equation}
\frac{G_m\rho_{xx}}d=\frac{1.0\times1.5\times10^{-5}}{5.0\times10^{-4}}=0.030,
\end{equation}
and the loss is $0.030/1.030=2.9\,\%$ of the field without the film.

The same metal matters far more on a thin silicide layer. At fixed gradient and resistivity, half the field is lost when $d=G_m\rho_{xx}=15\ \mu\mathrm m$. At fixed gradient, the transverse field tends to zero for a very thin layer or a very conductive film. At a fixed temperature difference between the faces, thinning the layer also steepens the gradient, and the field tends to the finite value $S_{xz}\Delta T/(G_m\rho_{xx})$. This second limit is a formal one: holding 5 K across a layer of $1\ \mu\mathrm m$ would require a heat flux of $\kappa_{zz}\Delta T/d=4.5\ \mathrm{kW/cm^2}$. An electrically insulating layer between metal and silicide keeps the current out of the metal, but its thermal resistance then takes part of the applied temperature difference.

The values used on this sheet are collected in the numerical output below.

\section*{Table of computed values}
\begin{verbatim}
INPUTS (round model parameters)
S across c, S_a = 80.0 uV/K
S along c, S_c = 140.0 uV/K
kappa across c = 10.0 W/(m K)
kappa along c = 8.0 W/(m K)
resistivity across c = 1.0 mohm cm
resistivity along c = 2.0 mohm cm
tilt of c from plate normal = 45.0 deg
plate thickness = 0.50 mm
plate length = 10.0 mm
face-to-face temperature difference = 5.0 K
mean temperature = 300 K
TENSOR
S_c - S_a = 60.0 uV/K
S_xx = 110.0 uV/K
S_zz = 110.0 uV/K
S_xz = S_zx = 30.0 uV/K
numerically best tilt = 45.00 deg
PLATE WITH ISOTHERMAL FACES
temperature gradient = 10.0 K/mm
lateral field, finite elements = 0.3000 V/m
ideal end-to-end voltage = 3.000 mV
kappa_zz = 9.00 W/(m K)
kappa_xz = -1.00 W/(m K)
heat flux through plate = 9.00 W/cm2
BAR WITH INSULATED SIDES
side gradient / length gradient = 0.1111
transverse coefficient = 42.2 uV/K
same with the two kappa values exchanged:
side gradient / length gradient = -0.1111
transverse coefficient = 17.8 uV/K
NEGLECTED EFFECTS
tilt error considered = 2.0 deg
S_xz with tilt error = 29.93 uV/K
metal film sheet conductance = 1.00 S
resistivity rho_xx = 1.50 mohm cm
voltage loss by metal film = 2.9 %
thermal contact resistance per face = 1.0e-05 m2 K/W
plate thermal resistance = 5.56e-05 m2 K/W
plate share of block difference = 73.5 %
slope of S_c - S_a = 0.10 uV/K2
change of S_xz across plate = 0.25 uV/K
voltage with end effects = 3.05 mV
end effect / ideal voltage = 1.5 %
zT along plate normal = 0.027 (dimensionless)
\end{verbatim}
